Dear Ines,

The near-edge absorption of a molecule can be written as a matrix inverse, and six short problems lead from the golden rule to that inverse and then to a model of the nitrogen K edge of N₂.

**Conventions.** One electron of mass $m_e$ moves in a fixed real potential, and the nuclei are fixed. The core orbital $\phi_c$ is real, normalised and confined to one atom, called atom 0. The polarisation $\boldsymbol\epsilon$ is a real unit vector, and $\sigma$ is the cross-section per core electron. The final energy is $E=E_c+\hbar\omega$, and the levels at $E$ are empty. The potential vanishes outside non-overlapping spheres, and $E=\hbar^2k^2/2m_e>0$. I use real spherical harmonics $Y_L$ with $L=(l,m)$, spherical Bessel functions $j_l$, Neumann functions $n_l$ with $n_0(x)=-\cos x/x$, and outgoing waves $h_l=j_l+i\,n_l$.

## Problem 1: from final states to a Green's function

The golden rule in the dipole approximation reads
$$\sigma=4\pi^2\alpha\hbar\omega\sum_f|\langle f|\boldsymbol\epsilon\cdot\mathbf r|c\rangle|^2\,\delta(E-E_f).$$
Remove the sum over final states.

**Solution.** Let $G(E)=(E-H+i\eta)^{-1}$ with $\eta\to0^+$, where $H|f\rangle=E_f|f\rangle$. Inserting the complete set of states gives
$$-\mathrm{Im}\,\langle c|\boldsymbol\epsilon\cdot\mathbf r\,G\,\boldsymbol\epsilon\cdot\mathbf r|c\rangle=\sum_f|\langle f|\boldsymbol\epsilon\cdot\mathbf r|c\rangle|^2\frac{\eta}{(E-E_f)^2+\eta^2}.$$
Each Lorentzian has area $\pi$ and tends to $\pi\,\delta(E-E_f)$. Hence
$$\sigma=-4\pi\alpha\hbar\omega\,\mathrm{Im}\,\langle c|\boldsymbol\epsilon\cdot\mathbf r\,G(E)\,\boldsymbol\epsilon\cdot\mathbf r|c\rangle .$$

## Problem 2: one atom

Outside its sphere, an atom turns an incoming $j_l(kr)$ into $R_l=j_l-ik\,t_l\,h_l$. Express $t_l$ through the phase shift $\delta_l$, and find the Green's function inside the atom.

**Solution.** The regular solution has the outer form $R_l=C(\cos\delta_l\,j_l-\sin\delta_l\,n_l)$. Comparing coefficients of $n_l$ and $j_l$ gives $kt_l=-C\sin\delta_l$ and $1-ikt_l=C\cos\delta_l$, so $C=e^{i\delta_l}$ and
$$t_l=-\frac1k e^{i\delta_l}\sin\delta_l,\qquad t_l^{-1}=-k(\cot\delta_l-i).$$
For $\sin\delta_l\neq0$, define $Z_l=R_l/t_l$. Outside the sphere,
$$Z_l=t_l^{-1}j_l-ik\,h_l=k\,(n_l-\cot\delta_l\,j_l),$$
which is real. It therefore stays real inside.

Now let $g=(\hbar^2/2m_e)G$, which obeys $(\nabla^2+k^2-v)\,g=\delta(\mathbf r-\mathbf r')$ with $v=2m_eV/\hbar^2$. Let $H_l$ and $J_l$ be the solutions inside the sphere that join smoothly to $h_l$ and $j_l$. The radial part of $g$ is $-ik\,R_l(r_<)H_l(r_>)$. Its slope must jump by $1/r^2$ at $r=r'$, and it does, because $j_lh_l'-j_l'h_l=i/(kr^2)$ for derivatives in $r$, and $r^2$ times this Wronskian is conserved inside the sphere. Since $-ikH_l=Z_l-t_l^{-1}J_l$,
$$g_l^{\text{atom}}=Z_l(r)\,t_l\,Z_l(r')-Z_l(r_<)J_l(r_>).$$
The last term is real.

## Problem 3: the atom in its surroundings

Let $G_0$ hold the free propagators between different atoms: a wave $-ik\,h_{l'}Y_{L'}$ leaving atom $j$ arrives at atom $i$ as $\sum_L j_lY_L\,(G_0)^{ij}_{LL'}$, and $(G_0)^{ii}=0$. Find $\sigma$.

**Solution.** A point source at $\mathbf r'$ in atom 0 first sends out waves with amplitudes $s_{L'}=R_{l'}(r')Y_{L'}(\hat r')$, by Problem 2. Let the vector $a$ hold the total outgoing amplitudes of all atoms. Each atom re-emits $t$ times what reaches it, so
$$a=s+tG_0\,a,\qquad a=(1-tG_0)^{-1}s .$$
The wave returning to atom 0 has amplitudes $G_0a$ and excites the regular solutions $R_l=t_lZ_l$ there. It adds to $g$ the coefficient matrix
$$tG_0(1-tG_0)^{-1}t=\tau-t,\qquad \tau=(t^{-1}-G_0)^{-1}$$
between $Z_L(\mathbf r)$ and $Z_{L'}(\mathbf r')$, where $Z_L(\mathbf r)=Z_l(r)Y_L(\hat r)$. The $-t$ cancels the atomic $t$ of Problem 2. With the real matrix elements
$$M_L=\int Z_L(\mathbf r)\,\boldsymbol\epsilon\cdot\mathbf r\,\phi_c(\mathbf r)\,d^3r,$$
Problem 1 becomes
$$\boxed{\;\sigma=-\frac{8\pi\alpha m_e\omega}{\hbar}\,\mathrm{Im}\sum_{LL'}M_L\,\tau^{00}_{LL'}\,M_{L'}\;}$$
The factor $2m_e/\hbar^2$ from $G=(2m_e/\hbar^2)g$ is included.

## Problem 4: when may you count paths?

Expand $\tau$ in scattering paths, and find when the expansion converges. Then treat two equal atoms with one wave each.

**Solution.** The partial sum $S_N=\sum_{n=0}^{N-1}(tG_0)^n\,t$ satisfies
$$(1-tG_0)S_N=t-(tG_0)^Nt .$$
Let $\rho$ be the spectral radius of the finite matrix $tG_0$. If $\rho<1$, the last term vanishes as $N\to\infty$ and $S_N\to\tau$. If $\rho\ge1$, an eigenvector with $|\lambda|\ge1$ keeps $(tG_0)^n$ from vanishing. As $t$ is invertible, the terms of the series do not tend to zero, and it diverges.

For two equal atoms joined by a propagator $\Gamma$, the eigenvalues of $tG_0$ are $\pm t\Gamma$, so $\rho=|t\Gamma|$. Inverting $t^{-1}-G_0$ gives
$$\tau^{00}=\frac{t}{1-t^2\Gamma^2}=\frac12\left[\frac1{t^{-1}-\Gamma}+\frac1{t^{-1}+\Gamma}\right].$$
The first part belongs to equal amplitudes on the two atoms, the second to opposite ones. Each round trip multiplies a path's contribution to $\tau^{00}$ by $(t\Gamma)^2$.

## Problem 5: p waves along and across a bond

Find $\Gamma$ between two p waves a distance $d$ apart, for lobes along the bond (σ) and across it (π).

**Solution.** The free Green's function is $-e^{iku}/(4\pi u)$ at separation $u$. Near the two centres its part linear in both local coordinates $z$ and $z'$ comes from $l=1$ alone, where $j_1Y_{1z}\to kz/(2\sqrt{3\pi})$. Differentiating once in $z$ and once in $z'$ equals minus two derivatives in the separation, so
$$\Gamma_\sigma=\frac3{k^2}\frac{d^2}{dd^2}\frac{e^{ikd}}d,\qquad \Gamma_\pi=\frac3{k^2}\,\frac1d\,\frac{d}{dd}\frac{e^{ikd}}d .$$
With $x=kd$ this is
$$\frac{\Gamma_\sigma}k=-i\,[h_0(x)-2h_2(x)],\qquad \frac{\Gamma_\pi}k=-\frac{3i\,h_1(x)}x .$$
Symmetry about the bond forbids coupling between σ and π.

## Problem 6: the N K edge of N₂

Model the molecule as two equal p-wave scatterers with an assumed spacing $d=$ 1.1 Å. For the phase shift, give each atom a square well of assumed depth $V_0=$ 130 eV and radius $d/2$, and set every $t_l$ with $l\ne1$ to zero. How does the second atom change the absorption?

**Solution.** At the K edge $\phi_c$ is an s orbital, which the dipole operator turns into a p wave pointing along $\boldsymbol\epsilon$. The element $M$ depends on atom 0 alone, so it cancels from the ratio of molecular to single-atom absorption at the same energy:
$$A=\frac{\mathrm{Im}\,\tau^{00}}{\mathrm{Im}\,t_1}.$$

Put $z=kd/2$ and $q=\sqrt{z^2+2m_eV_0(d/2)^2/\hbar^2}$. Matching value and slope at the sphere gives
$$\cot\delta_1=\frac{z\,n_0(z)\,j_1(q)-q\,j_0(q)\,n_1(z)}{z\,j_0(z)\,j_1(q)-q\,j_0(q)\,j_1(z)}.$$

Take the π channel with opposite amplitudes on the two atoms. Its denominator is
$$\frac{t_1^{-1}+\Gamma_\pi}{k}=\left[\frac{3n_1(x)}x-\cot\delta_1\right]+i\left[1-\frac{3j_1(x)}x\right].$$
The real part vanishes at $x=$ 0.849, which is $E_r=$ 2.27 eV. There the imaginary part is 0.0703, and this small denominator makes a resonance. The opposite-amplitude channel supplies 99.9 % of $-\mathrm{Im}\,\tau^{00}$ for π.

The table compares $E_r$ with a second energy of 20 eV.

| Energy (eV) | Polarisation | $\rho$ | $A$ |
|---|---|---|---|
| 2.27 | across the bond (π) | 0.998 | 295 |
| 2.27 | along the bond (σ) | 1.62 | 1.93 |
| 20 | across the bond (π) | 0.350 | 0.912 |
| 20 | along the bond (σ) | 0.860 | 1.62 |

At 20 eV both path series converge. At $E_r$ the σ series diverges, while the matrix inverse still gives a finite absorption. The π series converges there, because the vanishing real part implies
$$\rho^2=\frac{\cot^2\delta_1+[3j_1(x)/x]^2}{\cot^2\delta_1+1}<1 .$$
It does so slowly: the relative remainder $\rho^{2N}$ falls to 0.01 after $N\approx$ 1400 round trips. In this model the resonance is thus a sum over many round trips between the two atoms, and a few short paths do not reproduce it.

For a bond at angle $\theta$ to $\boldsymbol\epsilon$, the ratio is $A_\sigma\cos^2\theta+A_\pi\sin^2\theta$. In a randomly oriented gas the mean of $\cos^2\theta$ is 1/3, so the model's orientation average is $(A_\sigma+2A_\pi)/3$, which is 197 at $E_r$. With aligned molecules, turning the polarisation from across the bond to along it lowers the model's absorption at $E_r$ by a factor of 153.

Yours,
Tomas